**Skewness of a random telegraph signal: formula, noise, traps, record length and filter**

A two-level signal that is high for a fraction $p$ of the time has skewness $S_0=(1-2p)/\sqrt{p(1-p)}$, which is 1.5 at $p=0.2$. The program asserts this against moments computed from the stationary state of the switching-rate matrix, for four pairs of dwell times. It compares the formulas for Gaussian noise of rms value $\sigma$ and for further independent traps with quadrature over the probability density of the current and enumeration of all trap states. The standard error for a finite record is compared with the scatter of 3000 simulated records, and the low-pass filter law with a simulated trace at a filter time of three correlation times. The dependence on the trap level, measured from the Fermi level, is compared with Boltzmann weights of the empty and filled trap. For a 20 nA step, the output shows that 1 nA of noise lowers the skewness to 1.47 and that a second trap with a 5 nA step, high half the time, lowers it to 1.30. A 10 s record leaves a standard error of 0.056, while a 0.1 ms filter changes the skewness by less than 0.001.

## Check in Python

```python
"""
Skewness of a random telegraph signal.

Result under test: a two-level signal that is high for a fraction p of the
time has skewness S0 = (1 - 2p) / sqrt(p (1 - p)), which is 1.5 at p = 0.2.
Also tested: the changes of S0 caused by Gaussian noise, further independent
traps, a finite record, a one-pole low-pass filter and a trap-level shift.

Symbols: step = high minus low current (nA); sigma = rms noise (nA);
tau_high, tau_low = mean dwell times (ms); tau_0 = correlation time (ms);
tau_f = filter time constant (ms); energy = trap level minus Fermi level (meV).
High current means an empty electron trap; its degeneracy factor is one.
"""
import itertools
import numpy as np
from scipy.constants import k as k_boltzmann, e as e_charge
from scipy.linalg import null_space


def skewness_formula(p):
    return (1 - 2 * p) / np.sqrt(p * (1 - p))


def skewness_traps(steps, fractions, sigma):
    """Skewness from added variances and added third central moments."""
    a, p = np.array(steps, float), np.array(fractions, float)
    variance = np.sum(a**2 * p * (1 - p)) + sigma**2
    third = np.sum(a**3 * p * (1 - p) * (1 - 2 * p))
    return third / variance**1.5


def moments(values, weights):
    """Mean, variance and third central moment from their definition."""
    w = weights / np.sum(weights)
    mean = np.sum(w * values)
    return mean, np.sum(w * (values - mean)**2), np.sum(w * (values - mean)**3)


def skewness_direct(values, weights):
    _, variance, third = moments(values, weights)
    return third / variance**1.5


def enumerate_levels(steps, fractions):
    """All joint states of independent traps, with their probabilities."""
    levels, weights = [], []
    for state in itertools.product((0, 1), repeat=len(steps)):
        levels.append(sum(n * a for n, a in zip(state, steps)))
        weights.append(np.prod([p if n else 1 - p
                                for n, p in zip(state, fractions)]))
    return np.array(levels, float), np.array(weights)


def skewness_density(steps, fractions, sigma):
    """Quadrature over the probability density of the noisy current."""
    levels, weights = enumerate_levels(steps, fractions)
    x = np.arange(levels.min() - 12 * sigma, levels.max() + 12 * sigma,
                  sigma / 20)
    density = sum(w * np.exp(-(x - v)**2 / (2 * sigma**2))
                  for v, w in zip(levels, weights))
    return skewness_direct(x, density)


def filter_factor(c):
    return 2 * np.sqrt(1 + c) / (2 + c)


def simulate_filtered(tau_high, tau_low, tau_f, cycles, rng):
    """Time-averaged skewness of a filtered trace, exact within each dwell."""
    dwell = np.empty(2 * cycles)
    dwell[0::2] = rng.exponential(tau_high, cycles)
    dwell[1::2] = rng.exponential(tau_low, cycles)
    source = np.tile([1.0, 0.0], cycles)
    decay = np.exp(-dwell / tau_f)
    start = np.empty(2 * cycles)
    y = tau_high / (tau_high + tau_low)
    for i, (s, d) in enumerate(zip(source.tolist(), decay.tolist())):
        start[i] = y
        y = s + (y - s) * d
    gap = start - source
    g1 = gap * tau_f * (1 - decay)
    g2 = gap**2 * tau_f * (1 - decay**2) / 2
    g3 = gap**3 * tau_f * (1 - decay**3) / 3
    total = dwell.sum()
    m1 = np.sum(source * dwell + g1) / total
    m2 = np.sum(source**2 * dwell + 2 * source * g1 + g2) / total
    m3 = np.sum(source**3 * dwell + 3 * source**2 * g1
                + 3 * source * g2 + g3) / total
    return (m3 - 3 * m1 * m2 + 2 * m1**3) / (m2 - m1**2)**1.5


def simulate_fractions(tau_high, tau_low, record, count, rng):
    """High-time fractions measured in many records of fixed length."""
    cycles = int(1.4 * record / (tau_high + tau_low))
    fractions = []
    for _ in range(count):
        high = rng.exponential(tau_high, cycles)
        low = rng.exponential(tau_low, cycles)
        end_cycle = np.cumsum(high + low)
        assert end_cycle[-1] > record
        begin = end_cycle - high - low
        time_high = np.minimum(begin + high, record) - np.minimum(begin, record)
        fractions.append(time_high.sum() / record)
    return np.array(fractions)


# Inputs of the worked example
low_current, high_current = 980.0, 1000.0   # nA
tau_high, tau_low = 2.0, 8.0                # ms
sigma = 1.0                                 # nA
second_step, second_fraction = 5.0, 0.5     # nA, dimensionless
record = 10000.0                            # ms
tau_f = 0.1                                 # ms
temperature = 300.0                         # K
energy_shift = 1.0                          # meV
rng = np.random.default_rng(12345)

# Two-level result: stationary state of the rate matrix against the formula
for t_high, t_low in ((2.0, 8.0), (8.0, 2.0), (3.0, 3.0), (0.5, 11.0)):
    rates = np.array([[-1 / t_low, 1 / t_high], [1 / t_low, -1 / t_high]])
    occupation = null_space(rates)[:, 0]
    occupation = occupation / occupation.sum()
    direct = skewness_direct(np.array([low_current, high_current]), occupation)
    assert abs(direct - skewness_formula(t_high / (t_high + t_low))) < 1e-9

rates = np.array([[-1 / tau_low, 1 / tau_high], [1 / tau_low, -1 / tau_high]])
occupation = null_space(rates)[:, 0]
occupation = occupation / occupation.sum()
p = occupation[1]
step = high_current - low_current
mean, variance, third = moments(np.array([low_current, high_current]),
                                occupation)
s0 = third / variance**1.5
assert abs(p - 0.2) < 1e-12 and abs(s0 - 1.5) < 1e-9

# Inverse relation, tried on directly computed skewness values
for trial in (0.03, 0.2, 0.5, 0.9):
    s = skewness_direct(np.array([0.0, 1.0]), np.array([1 - trial, trial]))
    assert abs((1 - s / np.sqrt(4 + s**2)) / 2 - trial) < 1e-12
p_inverse = (1 - s0 / np.sqrt(4 + s0**2)) / 2

# Noise and several traps: density quadrature and state enumeration
s_noise = s0 * (1 + sigma**2 / variance)**-1.5
assert abs(s_noise - skewness_density([step], [p], sigma)) < 1e-8
noise_limit = np.sqrt(p * (1 - p) * (0.99**(-2 / 3) - 1))
limit_skewness = skewness_density([step], [p], noise_limit * step)
assert abs(limit_skewness / s0 - 0.99) < 1e-8
pair_steps, pair_fractions = [step, second_step], [p, second_fraction]
s_pair = skewness_traps(pair_steps, pair_fractions, 0.0)
assert abs(s_pair - skewness_direct(
    *enumerate_levels(pair_steps, pair_fractions))) < 1e-10
s_pair_noise = skewness_traps(pair_steps, pair_fractions, sigma)
assert abs(s_pair_noise
           - skewness_density(pair_steps, pair_fractions, sigma)) < 1e-8
for number in (2, 4, 7):
    direct = skewness_direct(*enumerate_levels([step] * number, [p] * number))
    assert abs(direct - s0 / np.sqrt(number)) < 1e-9
s_two_equal = skewness_direct(*enumerate_levels([step] * 2, [p] * 2))

# Finite record: propagated error against the scatter of simulated records
tau_0 = 1 / (1 / tau_high + 1 / tau_low)
slope = -0.5 / (p * (1 - p))**1.5
h = 1e-5
numeric_slope = (skewness_formula(p + h) - skewness_formula(p - h)) / (2 * h)
assert abs(slope - numeric_slope) < 1e-5
error_p = np.sqrt(2 * p * (1 - p) * tau_0 / record)
error_s = np.sqrt(2 * tau_0 / record) / (2 * p * (1 - p))
measured_p = simulate_fractions(tau_high, tau_low, record, 3000, rng)
scatter_p = measured_p.std(ddof=1)
scatter_s = skewness_formula(measured_p).std(ddof=1)
# Relative sampling error of a scatter from 3000 records is about 1.3 percent
assert abs(scatter_p / error_p - 1) < 0.08
assert abs(scatter_s / error_s - 1) < 0.08
record_needed = record * (error_s / 0.01)**2

# Filter: strong filtering, where the law predicts a large change
strong_tau_f = 3 * tau_0
s_strong = s0 * filter_factor(strong_tau_f / tau_0)
s_simulated = simulate_filtered(tau_high, tau_low, strong_tau_f, 200000, rng)
# Sampling error of the simulated skewness is below about 0.006
assert abs(s_simulated - s_strong) < 0.03
assert abs(s_simulated - s0) > 0.2
s_filter = s0 * filter_factor(tau_f / tau_0)

# Trap energy: hyperbolic law against Boltzmann weights of empty and full trap
kt = k_boltzmann * temperature / e_charge * 1000
energy = kt * np.log(tau_high / tau_low)


def skewness_boltzmann(level):
    weights = np.array([np.exp(-level / kt), 1.0])   # filled, empty
    return skewness_direct(np.array([low_current, high_current]), weights)


for level in (energy, energy + energy_shift, -80.0, 25.0):
    assert abs(skewness_boltzmann(level) + 2 * np.sinh(level / (2 * kt))) < 1e-8
s_up = skewness_boltzmann(energy + energy_shift)
s_down = skewness_boltzmann(energy - energy_shift)

print(f"low current level: {low_current:.0f} nA")
print(f"high current level: {high_current:.0f} nA")
print(f"current step: {step:.0f} nA")
print(f"mean dwell time, high: {tau_high:.1f} ms")
print(f"mean dwell time, low: {tau_low:.1f} ms")
print(f"fraction of time high: {p:.4f} (no unit)")
print(f"mean current: {mean:.2f} nA")
print(f"variance: {variance:.3f} nA^2")
print(f"standard deviation: {np.sqrt(variance):.3f} nA")
print(f"third central moment: {third:.2f} nA^3")
print(f"ideal skewness: {s0:.4f} (no unit)")
print(f"skewness if high for 1-p: {skewness_formula(1 - p):.4f} (no unit)")
print(f"fraction recovered from skewness: {p_inverse:.4f} (no unit)")
print(f"rms noise: {sigma:.1f} nA")
print(f"noise variance / signal variance: {sigma**2 / variance:.5f} (no unit)")
print(f"skewness with noise: {s_noise:.4f} (no unit)")
print(f"noise/step for 1 percent loss: {noise_limit:.4f} (no unit)")
print(f"rms noise for 1 percent loss: {noise_limit * step:.3f} nA")
print(f"second trap, step: {second_step:.1f} nA")
print(f"second trap, fraction high: {second_fraction:.2f} (no unit)")
second_variance = second_step**2 * second_fraction * (1 - second_fraction)
print(f"second trap, variance: {second_variance:.3f} nA^2")
print(f"skewness with second trap: {s_pair:.4f} (no unit)")
print(f"skewness, second trap and noise: {s_pair_noise:.4f} (no unit)")
print(f"skewness, two identical traps: {s_two_equal:.4f} (no unit)")
print(f"correlation time: {tau_0:.3f} ms")
print(f"record length: {record / 1000:.1f} s")
print(f"slope dS/dp: {slope:.4f} (no unit)")
print(f"standard error of p, formula: {error_p:.5f} (no unit)")
print(f"standard error of p, simulated: {scatter_p:.5f} (no unit)")
print(f"standard error of skewness, formula: {error_s:.4f} (no unit)")
print(f"standard error of skewness, simulated: {scatter_s:.4f} (no unit)")
print(f"record for standard error 0.01: {record_needed / 1000:.1f} s")
print(f"filter time constant: {tau_f:.2f} ms")
print(f"filter time / correlation time: {tau_f / tau_0:.4f} (no unit)")
print(f"skewness after filter: {s_filter:.5f} (no unit)")
print(f"strong filter time constant: {strong_tau_f:.2f} ms")
print(f"skewness, strong filter, formula: {s_strong:.4f} (no unit)")
print(f"skewness, strong filter, simulated: {s_simulated:.4f} (no unit)")
print(f"temperature: {temperature:.0f} K")
print(f"thermal energy kT: {kt:.3f} meV")
print(f"trap level minus Fermi level: {energy:.3f} meV")
print(f"trap level shift: {energy_shift:.1f} meV")
print(f"skewness, level shifted up: {s_up:.4f} (no unit)")
print(f"skewness, level shifted down: {s_down:.4f} (no unit)")
print("done: every assertion held")
```

Running it gives:

```
low current level: 980 nA
high current level: 1000 nA
current step: 20 nA
mean dwell time, high: 2.0 ms
mean dwell time, low: 8.0 ms
fraction of time high: 0.2000 (no unit)
mean current: 984.00 nA
variance: 64.000 nA^2
standard deviation: 8.000 nA
third central moment: 768.00 nA^3
ideal skewness: 1.5000 (no unit)
skewness if high for 1-p: -1.5000 (no unit)
fraction recovered from skewness: 0.2000 (no unit)
rms noise: 1.0 nA
noise variance / signal variance: 0.01562 (no unit)
skewness with noise: 1.4655 (no unit)
noise/step for 1 percent loss: 0.0328 (no unit)
rms noise for 1 percent loss: 0.656 nA
second trap, step: 5.0 nA
second trap, fraction high: 0.50 (no unit)
second trap, variance: 6.250 nA^2
skewness with second trap: 1.3043 (no unit)
skewness, second trap and noise: 1.2770 (no unit)
skewness, two identical traps: 1.0607 (no unit)
correlation time: 1.600 ms
record length: 10.0 s
slope dS/dp: -7.8125 (no unit)
standard error of p, formula: 0.00716 (no unit)
standard error of p, simulated: 0.00715 (no unit)
standard error of skewness, formula: 0.0559 (no unit)
standard error of skewness, simulated: 0.0559 (no unit)
record for standard error 0.01: 312.5 s
filter time constant: 0.10 ms
filter time / correlation time: 0.0625 (no unit)
skewness after filter: 1.49931 (no unit)
strong filter time constant: 4.80 ms
skewness, strong filter, formula: 1.2000 (no unit)
skewness, strong filter, simulated: 1.2029 (no unit)
temperature: 300 K
thermal energy kT: 25.852 meV
trap level minus Fermi level: -35.838 meV
trap level shift: 1.0 meV
skewness, level shifted up: 1.4519 (no unit)
skewness, level shifted down: 1.5486 (no unit)
done: every assertion held
```
